# A Schottky-sized field slope does not prove electrode-limited current: a numerical check

```python
"""
Result under test: bulk Poole-Frenkel current can have the Schottky slope.
For donors with few ionized centres, negligible acceptors and any neutral
traps mostly empty, n ~ sqrt(K),
so ln(J/F) versus sqrt(F) has slope beta_PF/(2kT) = beta_S/(kT).
F: field magnitude (MV/cm); n: free-electron density (cm^-3); J: A/cm^2;
K: donor mass-action constant; ND, NA, NT: donor, acceptor, neutral-trap
densities; ED, ET: donor and trap depths (eV); N1: trap constant.
Donors are positive when empty; traps are neutral when empty.
Barrier lowering is assumed to follow the high-frequency permittivity, though
the lattice may partly respond during slow escape; the static one sets
space charge. The device model is steady one-carrier drift, no diffusion.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q = sc.e
kb = sc.k / sc.e
T0 = 400.0
kT = kb * T0
EPS_HIGH, EPS_STATIC = 4.0, 30.0
ED, ET = 1.3, 0.8
ND, NT = 1e19, 1e19
MU = 1.0
MASS = 1.0
L_THICK, L_THIN = 1000.0, 10.0
F_LOW, F_MID, F_HIGH = 0.5, 0.65, 0.8
eps_cm = EPS_STATIC * sc.epsilon_0 / 100


def band_density(T, mass=MASS):
    return 2 * (mass * sc.m_e * sc.k * T / (2*np.pi*sc.hbar**2))**1.5 / 1e6


def lower_pf(F):
    return np.sqrt(q * F * 1e8 / (np.pi * sc.epsilon_0 * EPS_HIGH))


def lower_s(F):
    return np.sqrt(q * F * 1e8 / (4*np.pi * sc.epsilon_0 * EPS_HIGH))


def donor_constant(F, T=T0):
    return band_density(T)/2 * np.exp(-(ED - lower_pf(F)) / (kb*T))


def trap_constant(T=T0):
    return band_density(T)/2 * np.exp(-ET / (kb*T))


def free_density(F, T=T0, acceptors=0.0, traps=NT):
    """Find the Fermi level from charge neutrality and level occupations."""
    t = kb * T
    nc = band_density(T)
    depth = ED - lower_pf(F)

    def charge(level):
        n = nc * np.exp(level/t)
        ionized = ND / (1 + 2*np.exp((level + depth)/t))
        trapped = traps / (1 + 0.5*np.exp((-ET - level)/t))
        return (acceptors + n + trapped - ionized) / ND

    level = brentq(charge, -3.0, -0.01, xtol=1e-14, rtol=1e-13)
    return nc * np.exp(level/t)


def log_response(n, acceptors, traps):
    n1 = trap_constant()
    trapped = traps * n / (n + n1)
    negative = acceptors + n + trapped
    change = n + trapped * n1/(n + n1)
    return 1 / (1 + change/negative * ND/(ND - negative))


# Barrier lowering from the maxima of the actual potentials.
coulomb = q / (4*np.pi*sc.epsilon_0*EPS_HIGH) * 1e9


def numerical_lowering(strength, F):
    f = F * 0.1
    res = minimize_scalar(lambda u: strength*np.exp(-u) + f*np.exp(u),
                          bounds=(-5, 5), method="bounded",
                          options={"xatol": 1e-10})
    return res.fun


for field in (F_LOW, F_HIGH):
    assert abs(numerical_lowering(coulomb, field)/lower_pf(field)-1) < 1e-7
    assert abs(numerical_lowering(coulomb/4, field)/lower_s(field)-1) < 1e-7

# Square-root and compensated laws against full occupation statistics.
K_mid = donor_constant(F_MID)
N1 = trap_constant()
n_plain = free_density(F_MID, traps=0.0)
n_mid = free_density(F_MID)
assert abs(n_plain/np.sqrt(ND*K_mid) - 1) < 1e-3
assert abs(n_mid/np.sqrt(ND*K_mid*N1/NT) - 1) < 1e-3
NA_COMP = 5e18
n_comp_plain = free_density(F_MID, acceptors=NA_COMP, traps=0.0)
assert abs(n_comp_plain/(K_mid*(ND-NA_COMP)/NA_COMP) - 1) < 1e-3

# General logarithmic response against finite differences.
for acc, tr in ((0.0, 0.0), (0.0, 3e18), (5e17, 3e18), (5e18, 1e19)):
    a, b = F_MID*0.999, F_MID*1.001
    numerical = np.log(free_density(b, acceptors=acc, traps=tr)
                       / free_density(a, acceptors=acc, traps=tr))
    numerical /= (lower_pf(b)-lower_pf(a))/kT
    n = free_density(F_MID, acceptors=acc, traps=tr)
    assert abs(numerical - log_response(n, acc, tr)) < 1e-3

fields = np.linspace(F_LOW, F_HIGH, 9)
roots = np.sqrt(fields)
unit_slope = lower_s(1.0) / kT


def fitted_slope(acceptors, traps):
    values = [free_density(f, acceptors=acceptors, traps=traps)
              for f in fields]
    return np.polyfit(roots, np.log(values), 1)[0] / unit_slope


slope_plain = fitted_slope(0.0, 0.0)
slope_trap = fitted_slope(0.0, NT)
slope_comp = fitted_slope(NA_COMP, NT)
assert abs(slope_plain-1) < 0.01 and abs(slope_trap-1) < 0.01
assert 1.8 < slope_comp < 2.01

# Thermal activation of n/Nc.
t1, t2 = T0-1, T0+1
activation = -kb*np.log(free_density(F_MID, t2)/band_density(t2)
                        * band_density(t1)/free_density(F_MID, t1))
activation /= 1/t2 - 1/t1
assert abs(activation - (ED+ET-lower_pf(F_MID))/2) < 1e-3


def neutral_current(F, T=T0, acceptors=0.0):
    return q * MU * free_density(F, T, acceptors) * F * 1e6


def mean_field(J, length, cathode_density, acceptors=0.0):
    def rhs(x, y):
        F = max(y[0], 1e-12)
        n = J / (q*MU*F*1e6)
        k = donor_constant(F)
        net = acceptors + n + NT*n/(n+N1) - ND*k/(n+k)
        return [q*net/eps_cm*1e-13, F]

    start = J / (q*MU*cathode_density*1e6)
    sol = solve_ivp(rhs, (0, length), [start, 0.0], method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[1, -1] / length


def device_slope(acceptors):
    currents = np.array([neutral_current(f, acceptors=acceptors)
                         for f in (F_LOW, F_HIGH)])
    means = np.array([mean_field(j, L_THICK, 1e14, acceptors)
                      for j in currents])
    return (np.diff(np.log(currents/means))[0]
            / np.diff(np.sqrt(means))[0] / unit_slope)


device_half = device_slope(0.0)
device_full = device_slope(NA_COMP)
assert 0.88 < device_half < 1.05
assert 1.75 < device_full < 2.05

J_mid = neutral_current(F_MID)


def device_current(length, cathode_density, low, high):
    def mismatch(logratio):
        return mean_field(J_mid*np.exp(logratio), length,
                          cathode_density) - F_MID
    return J_mid*np.exp(brentq(mismatch, np.log(low), np.log(high),
                               xtol=1e-7))


thick_a = device_current(L_THICK, 1e12, 0.3, 10)
thick_b = device_current(L_THICK, 1e14, 0.3, 10)
thin_a = device_current(L_THIN, 1e12, 1, 1e7)
thin_b = device_current(L_THIN, 1e14, 1, 1e7)
assert abs(thick_b/thick_a-1) < 0.01
assert abs(thick_b/J_mid-1) < 0.3
assert thin_b/thin_a > 30

# Apparent parameters if the synthetic bulk data are misread.
false_barrier = kT*np.log(band_density(T0)/n_mid) + lower_s(F_MID)
J_values = np.array([neutral_current(f) for f in fields])
slope_lnJ = np.polyfit(roots, np.log(J_values), 1)[0] / unit_slope
eps_lnJ = EPS_HIGH / slope_lnJ**2
eps_full_pf = EPS_HIGH * (2/slope_trap)**2
NA_cross = np.exp(brentq(
    lambda u: 2*log_response(free_density(F_MID, acceptors=np.exp(u)),
                             np.exp(u), NT)-1.5,
    np.log(1e14), np.log(5e18)))


# Effect of three-dimensional emission and tunnelling on the donor constant
# alone; field-assisted emission from the neutral traps is not included.
def emission_3d(F):
    x = lower_pf(F)/kT
    return 0.5 + 0.5*quad(lambda u: np.exp(x*np.sqrt(u)), 0, 1)[0]


def tunnel_gain(F, mass):
    force = F*0.1
    saddle = np.sqrt(coulomb/force)
    kinetic = sc.hbar**2/(2*mass*sc.m_e*q)*1e18
    angle = np.linspace(-np.pi/2, np.pi/2, 201)

    def transmission(w):
        centre = saddle + w/(2*force)
        half = np.sqrt(max(centre**2-saddle**2, 0))
        radius = centre + half*np.sin(angle)
        values = half**2*np.cos(angle)**2/np.sqrt(radius)
        action = np.sum((values[1:]+values[:-1])/2*np.diff(angle))
        exponent = 2*np.sqrt(force/kinetic)*action
        return 1/(1+np.exp(min(exponent, 700)))

    below = quad(lambda w: np.exp(w/kT)*transmission(w)/kT,
                 0, ED-lower_pf(F), limit=100)[0]
    above = quad(lambda w: np.exp(-w/kT)*(1-transmission(w))/kT,
                 0, 20*kT, limit=100)[0]
    return below + above


dx = (lower_pf(F_HIGH)-lower_pf(F_LOW))/kT
factor_3d = np.log(emission_3d(F_HIGH)/emission_3d(F_LOW))/dx
gain_mid = tunnel_gain(F_MID, MASS)
factor_tunnel = 1+np.log(tunnel_gain(F_HIGH, MASS)
                         / tunnel_gain(F_LOW, MASS))/dx
LIGHT = 0.4
factor_light = 1+np.log(tunnel_gain(F_HIGH, LIGHT)
                        / tunnel_gain(F_LOW, LIGHT))/dx

# Trap hopping estimate with a round attempt rate.
ATTEMPT = 1e13
spacing = NT**(-1/3)


def hopping_ratio(mass):
    decay = sc.hbar/np.sqrt(2*mass*sc.m_e*ET*q)*100
    mobility = spacing**2*ATTEMPT/kT*np.exp(-2*spacing/decay)
    n1 = band_density(T0, mass)/2*np.exp(-ET/kT)
    return mobility*NT/(MU*n1)


mass_cross = np.exp(brentq(lambda u: np.log(hopping_ratio(np.exp(u))),
                           np.log(0.05), np.log(3)))
trapped_mid = NT*n_mid/(n_mid+N1)
charge_thick = eps_cm*F_MID*1e6/(q*L_THICK*1e-7)
charge_thin = eps_cm*F_MID*1e6/(q*L_THIN*1e-7)
J_300 = neutral_current(F_MID, 300.0)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T0, "K")
show("Thermal energy kT", kT, "eV")
show("High-frequency relative permittivity", EPS_HIGH)
show("Static relative permittivity", EPS_STATIC)
show("Donor depth", ED, "eV")
show("Neutral-trap depth", ET, "eV")
show("Donor density", ND, "cm^-3")
show("Neutral-trap density", NT, "cm^-3")
show("Mobility", MU, "cm^2/Vs")
show("Band mass", MASS, "electron masses")
show("Thick film", L_THICK, "nm")
show("Thin film", L_THIN, "nm")
print(f"Field range and midpoint: {F_LOW}, {F_HIGH}, {F_MID} MV/cm")
show("Schottky lowering at midpoint", lower_s(F_MID), "eV")
show("Poole-Frenkel lowering at midpoint", lower_pf(F_MID), "eV")
show("Band density Nc", band_density(T0), "cm^-3")
show("Donor constant K at midpoint", K_mid, "cm^-3")
show("Trap constant N1", N1, "cm^-3")
show("Free density, donors only", n_plain, "cm^-3")
show("Free density, donors and traps", n_mid, "cm^-3")
show("Trapped density at midpoint", trapped_mid, "cm^-3")
show("Neutrality scale, thick film", charge_thick, "cm^-3")
show("Neutrality scale, thin film", charge_thin, "cm^-3")
show("ln(J/F) slope / Schottky, donors only", slope_plain)
show("ln(J/F) slope / Schottky, with traps", slope_trap)
show("Acceptors in compensated case", NA_COMP, "cm^-3")
show("ln(J/F) slope / Schottky, compensated", slope_comp)
show("Acceptors giving slope ratio 1.5 at midpoint", NA_cross, "cm^-3")
show("Activation energy of n/Nc at midpoint", activation, "eV")
show("Neutral-bulk current at midpoint", J_mid, "A/cm^2")
show("False Schottky barrier", false_barrier, "eV")
show("ln J slope / Schottky", slope_lnJ)
show("Permittivity misread from ln J", eps_lnJ)
show("Permittivity misread as full Poole-Frenkel", eps_full_pf)
show("Poisson slope / Schottky, uncompensated", device_half)
show("Poisson slope / Schottky, compensated", device_full)
show("Thick film: Poisson / neutral current", thick_b/J_mid)
show("Thick film: current ratio, cathode density x100", thick_b/thick_a)
show("Thin film: current ratio, cathode density x100", thin_b/thin_a)
show("Thin film: current / neutral, cathode 1e12 cm^-3", thin_a/J_mid)
show("3D emission: factor on donor-constant slope", factor_3d)
show("Tunnelling: factor on K at midpoint", gain_mid)
show("Tunnelling: factor on donor-constant slope", factor_tunnel)
show("Same tunnelling factor, band mass 0.4", factor_light)
show("Hopping attempt rate", ATTEMPT, "1/s")
show("Hopping / band current", hopping_ratio(MASS))
show("Band mass where hopping equals band current", mass_cross)
show("Coulomb saddle distance", np.sqrt(coulomb/(F_MID*0.1)), "nm")
show("Ionized-donor spacing", trapped_mid**(-1/3)*1e7, "nm")
show("Degeneracy n/Nc", n_mid/band_density(T0))
show("Heating power", J_mid*F_MID*L_THICK*0.1, "W/cm^2")
show("Dielectric charging time scale at 400 K", eps_cm*F_MID*1e6/J_mid, "s")
show("Neutral-bulk current at 300 K", J_300, "A/cm^2")
show("Dielectric charging time scale at 300 K", eps_cm*F_MID*1e6/J_300, "s")
print("verified")
```

Printed output:

```
Temperature: 400 K
Thermal energy kT: 0.03447 eV
High-frequency relative permittivity: 4
Static relative permittivity: 30
Donor depth: 1.3 eV
Neutral-trap depth: 0.8 eV
Donor density: 1e+19 cm^-3
Neutral-trap density: 1e+19 cm^-3
Mobility: 1 cm^2/Vs
Band mass: 1 electron masses
Thick film: 1000 nm
Thin film: 10 nm
Field range and midpoint: 0.5, 0.8, 0.65 MV/cm
Schottky lowering at midpoint: 0.153 eV
Poole-Frenkel lowering at midpoint: 0.3059 eV
Band density Nc: 3.863e+19 cm^-3
Donor constant K at midpoint: 5.772e+06 cm^-3
Trap constant N1: 1.608e+09 cm^-3
Free density, donors only: 7.597e+12 cm^-3
Free density, donors and traps: 9.635e+07 cm^-3
Trapped density at midpoint: 5.652e+17 cm^-3
Neutrality scale, thick film: 1.078e+17 cm^-3
Neutrality scale, thin film: 1.078e+19 cm^-3
ln(J/F) slope / Schottky, donors only: 1
ln(J/F) slope / Schottky, with traps: 1
Acceptors in compensated case: 5e+18 cm^-3
ln(J/F) slope / Schottky, compensated: 1.971
Acceptors giving slope ratio 1.5 at midpoint: 6.942e+17 cm^-3
Activation energy of n/Nc at midpoint: 0.897 eV
Neutral-bulk current at midpoint: 1.003e-05 A/cm^2
False Schottky barrier: 1.074 eV
ln J slope / Schottky: 1.455
Permittivity misread from ln J: 1.89
Permittivity misread as full Poole-Frenkel: 16
Poisson slope / Schottky, uncompensated: 0.9629
Poisson slope / Schottky, compensated: 2.003
Thick film: Poisson / neutral current: 1.139
Thick film: current ratio, cathode density x100: 1
Thin film: current ratio, cathode density x100: 99.78
Thin film: current / neutral, cathode 1e12 cm^-3: 5575
3D emission: factor on donor-constant slope: 0.9
Tunnelling: factor on K at midpoint: 1.157
Tunnelling: factor on donor-constant slope: 1.05
Same tunnelling factor, band mass 0.4: 1.13
Hopping attempt rate: 1e+13 1/s
Hopping / band current: 1.304e-07
Band mass where hopping equals band current: 0.4316
Coulomb saddle distance: 2.353 nm
Ionized-donor spacing: 12.09 nm
Degeneracy n/Nc: 2.494e-12
Heating power: 0.0006522 W/cm^2
Dielectric charging time scale at 400 K: 0.1721 s
Neutral-bulk current at 300 K: 1.114e-09 A/cm^2
Dielectric charging time scale at 300 K: 1551 s
verified
```
